\section*{Scheil profile and the yield of a gallium-doped silicon crystal}

\subsection*{Problem}

A gallium-doped silicon crystal for solar cells is pulled from a single melt of mass $M=200\ \mathrm{kg}$. Material is accepted if its resistivity lies between $\rho_0=1.5\ \Omega\,\mathrm{cm}$ and $\rho_0/R$, with $R=3$. Use an assumed segregation coefficient $k=0.008$ and an assumed hole mobility $\mu=400\ \mathrm{cm^2/(V\,s)}$; the numerical results belong to this model.

\begin{enumerate}
\item[(a)] Which initial melt concentration $C_0$ puts the seed end at $\rho_0$?
\item[(b)] What is then the yield, the fraction of the charge that solidifies within the window?
\item[(c)] What share of the gallium ends up in the accepted crystal?
\item[(d)] What is the yield if the melt receives $s$ times the intended gallium, with $s=1.2$ or $s=0.8$?
\end{enumerate}

Adopt these premises. The melt is completely mixed, with concentration $C_l$. The solid freezes with concentration $C_s=kC_l$, where $k$ is constant and $0<k<1$, and nothing diffuses in it. Nothing is added or evaporates during growth. Each gallium atom supplies one hole, other carriers are left out, and $\mu$ is constant.

Let $g$ be the solidified mass fraction, with $g=0$ at the seed end. Concentrations count atoms per volume that the silicon occupies as a solid, so the charge has a fixed volume $V$ in this bookkeeping.

\subsection*{Step 1: the dopant balance}

\emph{Predict: when a slice $dg$ freezes, does the melt become richer or poorer in gallium? Write the balance before reading on.}

The melt holds $C_lV(1-g)$ dopant atoms, and the slice removes $kC_lV\,dg$ of them:
\begin{equation}
\frac{d}{dg}\bigl[C_l(1-g)\bigr]=-kC_l .
\end{equation}
The product rule gives $(1-g)\,dC_l/dg-C_l=-kC_l$, or
\begin{equation}
\frac{dC_l}{C_l}=(1-k)\,\frac{dg}{1-g}.
\end{equation}
The right side is positive, so the melt becomes richer. Integration from $C_l=C_0$ at $g=0$ gives $\ln(C_l/C_0)=(k-1)\ln(1-g)$. Each slice keeps the concentration with which it froze, and the crystal therefore carries the Scheil profile
\begin{equation}\label{eq:scheil}
C_s(g)=kC_0(1-g)^{k-1},\qquad 0\le g<1 .
\end{equation}

\subsection*{Step 2: from concentration to resistivity}

\emph{Predict: which power of $1-g$ does the resistivity follow?}

With the elementary charge $q$, the resistivity is $\rho=1/(q\mu C_s)$. Since $\mu$ is constant, the exponent in Eq.~\eqref{eq:scheil} changes sign:
\begin{equation}\label{eq:rho}
\rho(g)=\rho(0)\,(1-g)^{1-k},\qquad \rho(0)=\frac{1}{q\mu kC_0}.
\end{equation}
For part (a), set $\rho(0)=\rho_0$. Because $1\ \Omega=1\ \mathrm{V\,s/C}$, the product $q\mu\rho_0$ is a volume:
\begin{equation}
\begin{aligned}
q\mu\rho_0&=(1.602 \times 10^{-19}\ \mathrm{C})\left(400\ \frac{\mathrm{cm^2}}{\mathrm{V\,s}}\right)(1.5\ \Omega\,\mathrm{cm})\\
&=9.61 \times 10^{-17}\ \mathrm{cm^3}.
\end{aligned}
\end{equation}
Its reciprocal is $C_s(0)=1.04 \times 10^{16}\ \mathrm{cm^{-3}}$, and the melt must start at
\begin{equation}
C_0=\frac{C_s(0)}{k}=1.30 \times 10^{18}\ \mathrm{cm^{-3}}.
\end{equation}

\subsection*{Step 3: the yield}

\emph{Predict: if the melt kept all its gallium, how much would have to freeze to triple its concentration? Will the yield lie above or below that fraction?}

The resistivity falls monotonically, so the accepted part runs from the seed to the fraction $g_R$ at which $\rho=\rho_0/R=0.500\ \Omega\,\mathrm{cm}$. Equation~\eqref{eq:rho} gives $(1-g_R)^{1-k}=1/R$, hence
\begin{equation}\label{eq:yield}
g_R=1-R^{-1/(1-k)} .
\end{equation}
Both $\mu$ and $\rho_0$ have cancelled. With the abbreviation $a=1/(1-k)=1.008$, the answer to part (b) is
\begin{equation}
g_R=1-3^{-1.008}=0.6696,\qquad g_RM=134\ \mathrm{kg}.
\end{equation}

A melt that kept all its gallium would triple its concentration on shrinking to one third, at $g=2/3$. This is the limit $k\to0$ of Eq.~\eqref{eq:yield}, namely $1-1/R$. For $0<k<1$ we have $a>1$, so the yield lies above that limit, here by 0.29 percentage points.

\subsection*{Step 4: where the gallium goes}

\emph{Predict: does the accepted crystal, which holds most of the silicon, also hold most of the gallium?}

The share of the dopant frozen in up to $g_R$ is
\begin{equation}
f=\frac{1}{C_0}\int_0^{g_R}C_s\,dg=1-(1-g_R)^k=1-R^{-k/(1-k)} .
\end{equation}
For part (c) this gives $f=0.88\,\%$, so most of the gallium is still in the melt. As a check, the remaining $66.1\ \mathrm{kg}$ of melt has the concentration $RC_0=3.90 \times 10^{18}\ \mathrm{cm^{-3}}$. It holds the share $R(1-g_R)=R^{-k/(1-k)}=1-f$, as conservation requires.

\subsection*{Step 5: missing the target}

\emph{Predict: less gallium postpones the crossing of the lower resistivity limit. Does it raise the yield?}

Replacing $C_0$ by $sC_0$ gives $\rho(g)=(\rho_0/s)(1-g)^{1-k}$. For $s\le R$ the lower limit is reached at $g_2=1-(s/R)^a$. For $s<1$ the seed end lies above the window, and the crystal enters it at $g_1=1-s^a$; for $1\le s\le R$ acceptance starts at $g_1=0$. The yield $Y=g_2-g_1$ is
\begin{equation}
Y(s)=
\begin{cases}
s^a\,(1-R^{-a}), & 0<s\le1,\\
1-(s/R)^a, & 1\le s\le R .
\end{cases}
\end{equation}
For $s>R$ the whole crystal lies below the window.

The answers to part (d) are $Y=60.3\,\%$ for $s=1.2$ and $Y=53.5\,\%$ for $s=0.8$. The first branch of $Y$ rises with $s$ and the second falls. The yield is therefore greatest, $67.0\,\%$, at $s=1$, where the seed end sits at the upper limit of the window.